**Kemble's formula for an inverted parabola, tested and applied to an ion hop**

For $V=V_0-m\omega^2x^2/2$ the transmission is $T=1/(1+e^{2K})$, with $K=\pi a$ and $a=(V_0-E)/(\hbar\omega)$, so $T=1/2$ at the barrier top. At sample points, the program asserts that the integral for the parabolic cylinder function satisfies the scaled wave equation, agrees with an independent library function and obeys the connection formula across the barrier. It also integrates the wave equation directly at six energies from 50 meV below to 20 meV above the top and asserts agreement with the formula to a relative $10^{-4}$. The action is tested by quadrature, including complex energies close to the continuation above the top, and the thermal factor $\pi c/\sin\pi c$, with $c=\hbar\omega/(2\pi k_B\Theta)$ at temperature $\Theta$, is tested at 300 K and 800 K. The example is an ion of 16 u crossing a cosine hump 1 eV high and 0.3 nm long, for which $\hbar\omega=23.94$ meV. The hump transmits 0.5012 at its top; 50 meV lower, the parabola's value is 8.2% too high, while Kemble's formula with the hump's own action is 0.5% too low. The output also sizes well quantization, an applied field and classical damping.

## Numerical check

```python
# Result under test: for the barrier V(x) = V0 - m w^2 x^2 / 2 the transmission
# is exactly T = 1/(1 + exp(2 K)), K = pi a, a = (V0 - E)/(hbar w), so that
# T = 1/2 at the top. Scaled coordinate: xi = x/ell, ell = sqrt(hbar/(2 m w)).
# Scaled equation: psi'' = (a - xi^2/4) psi. Outgoing solution: D_{-s}(z),
# s = 1/2 + i a, z = xi exp(-i pi/4), computed here from its integral.
# Example: oxygen ion crossing a cosine hump in a resistive-memory oxide.
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import gamma, expit

log_t = np.linspace(-80.0, 3.2, 20001)
t_grid = np.exp(log_t)
d_log_t = log_t[1] - log_t[0]


def outgoing(xi, a):
    """Integral for D_{-s}(z), evaluated by the trapezoid rule in log t."""
    s = 0.5 + 1j * a
    z = xi * np.exp(-0.25j * np.pi)
    total = np.sum(np.exp(s * log_t - z * t_grid - t_grid**2 / 2)) * d_log_t
    return np.exp(-z * z / 4) * total / gamma(s)


def kemble(a):
    return 1.0 / (1.0 + math.exp(2 * math.pi * a))


def transmission(v, left, right):
    """Integrate psi'' = v psi from a purely outgoing wave on the right."""
    def local_wave(y):
        h = 1e-4
        k = math.sqrt(-v(y))
        slope = (math.sqrt(-v(y + h)) - math.sqrt(-v(y - h))) / (2 * h)
        return k, slope / (2 * k)
    k, g = local_wave(right)
    psi = k**-0.5
    start = np.array([psi, (1j * k - g) * psi], dtype=complex)
    sol = solve_ivp(lambda y, p: [p[1], v(y) * p[0]], (right, left), start,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    k, g = local_wave(left)
    incident = math.sqrt(k) * (psi + (dpsi + g * psi) / (1j * k)) / 2
    return 1.0 / abs(incident)**2


# --- The integral solves the equation and is the parabolic cylinder function
h = 0.01
for a in (0.7, 0.0, -0.4):
    s = 0.5 + 1j * a
    for xi in (-2.5, -0.6, 1.7):
        f = {n: outgoing(xi + n * h, a) for n in (-2, -1, 0, 1, 2)}
        second = (-f[2] + 16*f[1] - 30*f[0] + 16*f[-1] - f[-2]) / (12*h*h)
        first = (-f[2] + 8*f[1] - 8*f[-1] + f[-2]) / (12*h)
        assert abs(second - (a - xi**2 / 4) * f[0]) < 1e-5
        current = (np.conj(f[0]) * first).imag
        assert abs(current - math.exp(-math.pi * a / 2) / 2) < 1e-5
        z = mp.mpc(xi) * mp.exp(-0.25j * mp.pi)
        library = complex(mp.pcfd(mp.mpc(-0.5, -a), z))
        assert abs(f[0] - library) < 1e-8 * (1 + abs(library))
    # leading outgoing form: relative error must fall as 1/xi^2
    errors = []
    for xi in (10.0, 20.0):
        z = xi * np.exp(-0.25j * np.pi)
        errors.append(abs(outgoing(xi, a) / (z**(-s) * np.exp(-z*z/4)) - 1))
    assert errors[1] < 0.01 and 3.5 < errors[0] / errors[1] < 4.5
    # connection between the two sides of the barrier
    B = np.exp(-1j * np.pi * s)
    C = math.sqrt(2*math.pi) * np.exp(0.5j * np.pi * (1 - s)) / gamma(s)
    for y in (0.8, 2.3):
        right_value = outgoing(y, a)
        joined = B * right_value + C * np.conj(right_value)
        assert abs(outgoing(-y, a) - joined) < 1e-8 * (1 + abs(joined))
    assert abs(abs(C)**2 - abs(B)**2 - 1) < 1e-9 * abs(C)**2

# --- Barrier action, also continued to energies above the top on both sides
nodes, weights = np.polynomial.legendre.leggauss(60)
theta, theta_w = nodes * np.pi / 2, weights * np.pi / 2


def parabola_action(a):
    turn = 2 * np.sqrt(complex(a))
    y = turn * np.sin(theta)
    return np.sum(theta_w * np.sqrt(a - y**2/4) * turn * np.cos(theta))


for phase in (0.0, np.pi / 2, np.pi - 1e-4, -np.pi + 1e-4):
    a_complex = 0.8 * np.exp(1j * phase)
    assert abs(parabola_action(a_complex) - np.pi * a_complex) < 1e-9

# --- Example parameters (rough typical values) and derived scales
barrier = 1.0                     # eV
hop = 0.3                         # nm
mass_u = 16.0                     # atomic mass units
mass = mass_u * const.atomic_mass
q = 2 * math.pi / hop             # 1/nm
hbar2_over_m = const.hbar**2 / mass / const.e * 1e18      # eV nm^2
quantum = math.sqrt(hbar2_over_m * barrier / 2) * q       # hbar w in eV
ell = math.sqrt(hbar2_over_m / (2 * quantum))             # nm
k_B = const.k / const.e                                   # eV/K


def hump(x):
    return barrier * (1 + math.cos(q * x)) / 2 if abs(x) < hop / 2 else 0.0


dx = 1e-3
curvature = -(hump(dx) - 2 * hump(0.0) + hump(-dx)) / dx**2
assert abs(math.sqrt(hbar2_over_m * curvature) / quantum - 1) < 1e-4

print(f"barrier height V0 = {barrier:.2f} eV")
print(f"hop length = {hop:.2f} nm")
print(f"ion mass = {mass_u:.1f} u")
print(f"curvature at top = {curvature:.1f} eV/nm^2")
print(f"hbar*omega = {quantum*1e3:.2f} meV")
print(f"length ell = {ell*1e3:.3f} pm")
print(f"crossover temperature hbar*omega/(2 pi k) = "
      f"{quantum/(2*math.pi*k_B):.1f} K")

# --- One energy in detail
a_show = 0.02 / quantum
s_show = 0.5 + 1j * a_show
B2 = abs(np.exp(-1j * np.pi * s_show))**2
C2 = 2 * math.pi * abs(np.exp(0.5j*np.pi*(1-s_show)) / gamma(s_show))**2
K_show = parabola_action(a_show).real
print("detail at E - V0 = -0.020 eV:")
print(f"  a = {a_show:.4f}")
print(f"  turning points at +/- {2*math.sqrt(a_show)*ell*1e3:.2f} pm")
print(f"  action K (quadrature) = {K_show:.4f}")
print(f"  |B|^2 = {B2:.2f}, |C|^2 = {C2:.2f}")
print(f"  T = 1/|C|^2 = {1/C2:.5f}, R = {B2/C2:.5f}")
print(f"  simple estimate exp(-2K) = {math.exp(-2*K_show):.5f}")
assert abs(1 / C2 - kemble(a_show)) < 1e-10

# --- Transmission by direct integration of the wave equation
edge = hop / 2 / ell + 0.1
hump_T = {}
print("T: Kemble | parabola integrated | cosine hump integrated")
for offset in (-0.05, -0.02, -0.01, 0.0, 0.01, 0.02):
    a = -offset / quantum
    energy = barrier + offset
    direct = transmission(lambda y: a - y * y / 4, -30.0, 30.0)
    real_hump = transmission(lambda y: (hump(y*ell) - energy) / quantum,
                             -edge, edge)
    assert abs(direct / kemble(a) - 1) < 1e-4
    hump_T[offset] = real_hump
    print(f"  E-V0 = {offset*1e3:+.0f} meV: {kemble(a):.5e} | "
          f"{direct:.5e} | {real_hump:.5e}")
assert abs(hump_T[0.0] - 0.5) < 0.01

# --- Shape of the hump: Kemble's formula with the true action
depth = 0.05
x_turn = math.acos(2 * (barrier - depth) / barrier - 1) / q
K_hump = quad(lambda th: math.sqrt(max(
    hump(x_turn*math.sin(th)) - barrier + depth, 0.0) / quantum)
    * x_turn / ell * math.cos(th), -math.pi/2, math.pi/2)[0]
T_action = 1 / (1 + math.exp(2 * K_hump))
error_action = T_action / hump_T[-depth] - 1
error_parabola = kemble(depth / quantum) / hump_T[-depth] - 1
assert abs(error_action) < 0.02 and abs(error_action) < abs(error_parabola)
print("errors at E - V0 = -50 meV against the integrated hump:")
print(f"  Kemble with parabola action K = {math.pi*depth/quantum:.4f}: "
      f"{100*error_parabola:+.2f} %")
print(f"  Kemble with true action K = {K_hump:.4f}: "
      f"{100*error_action:+.2f} %")

# --- Thermal average and quantization of the starting well
for temperature in (300.0, 800.0):
    kT = k_B * temperature

    def flux(e):
        return expit(2 * math.pi * e / quantum) * math.exp(-e / kT) / kT

    below = quad(flux, -0.3, 0.0, limit=200, epsabs=1e-12)[0]
    above = quad(flux, 0.0, 40 * kT, limit=200, epsabs=1e-12)[0]
    c = quantum / (2 * math.pi * kT)
    assert abs(below + above - math.pi * c / math.sin(math.pi * c)) < 1e-7
    u = quantum / kT
    level_sum = sum(math.exp(-(n + 0.5) * u) for n in range(400))
    well_factor = 1 / (u * level_sum)
    assert abs(well_factor - 2 * math.sinh(u / 2) / u) < 1e-9
    print(f"at {temperature:.0f} K: kT = {kT*1e3:.2f} meV, c = {c:.4f}")
    print(f"  thermal current / classical = {below+above:.4f}")
    print(f"  share carried below the top = {100*below/(below+above):.2f} %")
    print(f"  rate factor from harmonic well quantization = {well_factor:.4f}")

# --- Applied field on the ion
field = 1.0                       # MV/cm
charge = 2.0                      # elementary charges
force = charge * field * 0.1      # eV/nm


def tilted(x):
    return barrier * (1 + math.cos(q * x)) / 2 - force * x


options = {"xatol": 1e-10}
top = minimize_scalar(lambda x: -tilted(x), bounds=(-hop/4, hop/4),
                      method="bounded", options=options)
well = minimize_scalar(tilted, bounds=(-0.75*hop, -0.25*hop),
                       method="bounded", options=options)
lowering = barrier - (-top.fun - well.fun)
assert abs(lowering / (force * hop / 2) - 1) < 0.02
print(f"field {field:.1f} MV/cm on charge {charge:.0f} e:")
print(f"  barrier lowering = {lowering*1e3:.2f} meV")
print(f"  change of hbar*omega = "
      f"{100*(math.sqrt(math.cos(q*top.x))-1):.4f} %")

# --- Damping: classical growth rate of a departure from the top
print("growth rate at the top relative to omega, damping rate g:")
for g in (0.1, 1.0):
    growth = max(np.linalg.eigvals(np.array([[0.0, 1.0], [1.0, -g]])).real)
    assert abs(growth - (math.sqrt(1 + g*g/4) - g/2)) < 1e-12
    print(f"  g = {g:.1f} omega: {growth:.4f}")

print("verified")
```

It prints:

```
barrier height V0 = 1.00 eV
hop length = 0.30 nm
ion mass = 16.0 u
curvature at top = 219.3 eV/nm^2
hbar*omega = 23.94 meV
length ell = 7.387 pm
crossover temperature hbar*omega/(2 pi k) = 44.2 K
detail at E - V0 = -0.020 eV:
  a = 0.8355
  turning points at +/- 13.50 pm
  action K (quadrature) = 2.6248
  |B|^2 = 190.50, |C|^2 = 191.50
  T = 1/|C|^2 = 0.00522, R = 0.99478
  simple estimate exp(-2K) = 0.00525
T: Kemble | parabola integrated | cosine hump integrated
  E-V0 = -50 meV: 1.99651e-06 | 1.99652e-06 | 1.84544e-06
  E-V0 = -20 meV: 5.22198e-03 | 5.22197e-03 | 5.17801e-03
  E-V0 = -10 meV: 6.75579e-02 | 6.75580e-02 | 6.76501e-02
  E-V0 = +0 meV: 5.00000e-01 | 4.99999e-01 | 5.01161e-01
  E-V0 = +10 meV: 9.32442e-01 | 9.32443e-01 | 9.32543e-01
  E-V0 = +20 meV: 9.94778e-01 | 9.94778e-01 | 9.94731e-01
errors at E - V0 = -50 meV against the integrated hump:
  Kemble with parabola action K = 6.5621: +8.19 %
  Kemble with true action K = 6.6039: -0.49 %
at 300 K: kT = 25.85 meV, c = 0.1474
  thermal current / classical = 1.0366
  share carried below the top = 11.91 %
  rate factor from harmonic well quantization = 1.0361
at 800 K: kT = 68.94 meV, c = 0.0553
  thermal current / classical = 1.0050
  share carried below the top = 4.08 %
  rate factor from harmonic well quantization = 1.0050
field 1.0 MV/cm on charge 2 e:
  barrier lowering = 29.82 meV
  change of hbar*omega = -0.0091 %
growth rate at the top relative to omega, damping rate g:
  g = 0.1 omega: 0.9512
  g = 1.0 omega: 0.6180
verified
```
